# Why oversized dopants can prefer a second-neighbour oxygen vacancy: a numerical check

```python
"""Why an oversized dopant can prefer a second-shell oxygen vacancy.

Result under test, for a fluorite oxide with a vacancy at the origin:
  d(E1-E2)/d(delta) = f*(-1 + u/rho + 4*s/(sqrt(3)*rho))
at delta = 0 and for small host displacements.
E1, E2: energy with the dopant in the
first or second cation shell; delta: dopant oversize; f: repulsive
force per cation-oxygen bond; rho: repulsion range; u: outward shift
of first-shell cations; s: inward shift of the six nearest oxygens.
Positive E1-E2 means that the second shell is preferred.
Lengths are in nm and energies in eV unless a name says otherwise.
The displacements u and s are model inputs, not computed here.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import erf, erfc

a = 0.541
rho = 0.035
eps_static = 25.0
u_host = 0.020
s_host = 0.030
delta_example = 0.008
temperature = 873.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * temperature / const.e
r0 = np.sqrt(3) * a / 4
r2 = np.sqrt(11) * a / 4

# Lattice sum for formal charges +4 and -2; here the cell edge is 1.
cations = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
oxygens = np.array(list(itertools.product([.25, .75], repeat=3)))
ions = np.vstack([cations, oxygens])
charges = np.array([4.0] * 4 + [-2.0] * 8)
shifts = np.array(list(itertools.product(range(-2, 3), repeat=3)))
waves = np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                  if any(g)]) * 2 * np.pi


def rest_potential(point, home, eta):
    """Potential at point of all ions except the one called home."""
    total = 0.0
    for j, (ion, q) in enumerate(zip(ions, charges)):
        dist = np.linalg.norm(point - ion - shifts, axis=1)
        if j == home:
            is_home = np.all(shifts == 0, axis=1)
            d = dist[is_home][0]
            inner = 2 * eta / np.sqrt(np.pi) if d < 1e-12 else erf(eta*d)/d
            total -= q * inner
            dist = dist[~is_home]
        total += q * np.sum(erfc(eta * dist) / dist)
    g2 = np.sum(waves**2, axis=1)
    phase = np.cos(waves @ (point - ions).T) @ charges
    return total + 4*np.pi*np.sum(np.exp(-g2 / (4*eta**2)) / g2 * phase)


def madelung(eta):
    v_cation = rest_potential(ions[0], 0, eta)
    v_oxygen = rest_potential(ions[4], 4, eta)
    return -0.5 * (4*v_cation - 2*2*v_oxygen) * np.sqrt(3) / 4


M = madelung(3.0)
assert abs(M - madelung(2.5)) < 1e-6
step = np.array([0.002, 0, 0])
for home in (0, 4):
    values = [rest_potential(ions[home] + m*step, home, 3.0)
              for m in (-1, 0, 1)]
    curvature = (values[0] - 2*values[1] + values[2]) / step[0]**2
    one_ion_scale = 2 * 2 / (np.sqrt(3) / 4)**3
    assert abs(curvature) < 1e-3 * one_ion_scale

f = M * coulomb / (8 * r0**2)
K_cation = 8 / 3 * f * (1/rho - 2/r0)
K_oxygen = 4 / 3 * f * (1/rho - 2/r0)

# Stiffness from explicit cages of eight and four neighbours.
corners = np.array(list(itertools.product([-1, 1], repeat=3)))
tetrahedron = corners[np.prod(corners, axis=1) == 1]


def cage_energy(cage, x):
    dist = np.linalg.norm(cage * a / 4 - np.array([x, 0, 0]), axis=1)
    return f * rho * np.sum(np.exp(-(dist - r0) / rho))


h = 1e-4
for cage, stiffness in ((corners, K_cation), (tetrahedron, K_oxygen)):
    second = (cage_energy(cage, h) - 2*cage_energy(cage, 0)
              + cage_energy(cage, -h)) / h**2
    assert abs(second / stiffness - 1) < 1e-3

# Cation sites around the vacancy, in quarters of the cell edge.
sites = [np.array([1, 1, 1]) + 2*np.array(m)
         for m in itertools.product(range(-3, 4), repeat=3)
         if sum(m) % 2 == 0]
shell1 = [v for v in sites if v @ v == 3]
shell2 = [v for v in sites if v @ v == 11]
assert len(shell1) == 4 and len(shell2) == 12
FIRST, SECOND = shell1[0], shell2[0]
FAR = next(v for v in sites if v @ v > 40)


def environment(v, u, s):
    """Dopant position and its oxygens in the relaxed host."""
    dopant = v * a / 4
    if v @ v == 3:
        dopant = dopant + u * v / np.sqrt(3)
    cage = []
    for o in v + corners:
        if o @ o == 0:
            continue
        position = o * a / 4
        if o @ o == 4:
            position = position - s * o / 2
        cage.append(position)
    return dopant, np.array(cage)


def bond_weights(v, u, s):
    dopant, cage = environment(v, u, s)
    vectors = dopant - cage
    dist = np.linalg.norm(vectors, axis=1)
    return np.exp(-(dist - r0) / rho), vectors / dist[:, None]


def size_energy(v, delta, u=u_host, s=s_host, softness=1.0):
    """Minimum energy on switching on the size change delta."""
    dopant, cage = environment(v, u, s)
    start = np.vstack([dopant, cage])
    k = np.full(len(start), K_oxygen * softness)
    k[0] = K_cation * softness
    strength = f * rho * np.expm1(delta / rho)

    def energy_and_gradient(x):
        move = x.reshape(-1, 3) * rho
        now = start + move
        vectors = now[0] - now[1:]
        dist = np.linalg.norm(vectors, axis=1)
        pair = strength * np.exp(-(dist - r0) / rho)
        energy = 0.5*np.sum(k[:, None] * move**2) + np.sum(pair)
        gradient = k[:, None] * move
        pull = -(pair / rho / dist)[:, None] * vectors
        gradient[0] += pull.sum(axis=0)
        gradient[1:] -= pull
        return energy, gradient.ravel() * rho

    result = minimize(energy_and_gradient, np.zeros(start.size),
                      jac=True, method="BFGS", options={"gtol": 1e-8})
    assert np.max(np.abs(result.jac)) < 1e-5
    return result.fun


def attraction(distance, eps=eps_static):
    return -2 * coulomb / (eps * distance)


def preference(delta, u=u_host, s=s_host, softness=1.0, eps=eps_static):
    """E1-E2; positive when the second shell is preferred."""
    return (attraction(r0, eps) - attraction(r2, eps)
            + size_energy(FIRST, delta, u, s, softness)
            - size_energy(SECOND, delta, u, s, softness))


def slope_factor(scale):
    w1, _ = bond_weights(FIRST, scale*u_host, scale*s_host)
    w2, _ = bond_weights(SECOND, scale*u_host, scale*s_host)
    return w1.sum() - w2.sum()


# Small-displacement criterion against explicit bond lengths.
linear_gain = u_host/rho + 4*s_host/(np.sqrt(3)*rho)
tiny = 1e-4
explicit_gain = (slope_factor(tiny) - slope_factor(-tiny)) / (2*tiny)
assert abs(explicit_gain / linear_gain - 1) < 1e-4
assert abs(slope_factor(0) + 1) < 1e-10

# First and second size derivatives against full minimization.
slopes, curvatures, weights = [], [], []
for v in (FIRST, SECOND):
    w, n = bond_weights(v, u_host, s_host)
    net = np.linalg.norm((w[:, None] * n).sum(axis=0))
    slope = f * w.sum()
    curve = (f/rho*w.sum() - (f/rho)**2
             * (np.sum(w**2)/K_oxygen + net**2/K_cation))
    d = 1e-4
    numeric = (size_energy(v, d) - size_energy(v, -d)) / (2*d)
    assert abs(numeric / slope - 1) < 1e-3
    d = 3e-4
    numeric = (size_energy(v, d) + size_energy(v, -d)) / d**2
    assert abs(numeric - curve) < 0.01 * f/rho*w.sum()
    slopes.append(slope)
    curvatures.append(curve)
    weights.append(w)

# Crossover, and controls in which the preference could fail.
gap = attraction(r0) - attraction(r2)
unrelaxed = preference(delta_example, u=0, s=0)
relaxed = preference(delta_example)
assert gap < 0 and unrelaxed < gap and relaxed > 0
assert preference(-0.004) < gap
crossover = brentq(preference, 0, delta_example, xtol=1e-8)
B = slopes[0] - slopes[1]
C = curvatures[0] - curvatures[1]
estimate = -2*gap / (B + np.sqrt(B*B - 2*C*gap))
assert abs(estimate / crossover - 1) < 0.15
slope_threshold = brentq(slope_factor, 0, 1)
energy_threshold = brentq(
    lambda x: preference(delta_example, x*u_host, x*s_host), 0, 1)

isolated = size_energy(FAR, delta_example)
size1 = size_energy(FIRST, delta_example) - isolated
size2 = size_energy(SECOND, delta_example) - isolated


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Cell edge a", a, "nm", 3)
show("Repulsion range rho", rho, "nm", 3)
show("Static relative permittivity", eps_static, "", 1)
show("Outward cation shift u", u_host, "nm", 3)
show("Inward oxygen shift s", s_host, "nm", 3)
show("Example oversize delta", delta_example, "nm", 3)
show("Temperature", temperature, "K", 0)
show("First-shell distance r0", r0, "nm")
show("Second-shell distance", r2, "nm")
show("Attraction, first shell", attraction(r0), "eV")
show("Attraction, second shell", attraction(r2), "eV")
show("Electrostatic E1-E2", gap, "eV")
show("Lattice-sum constant M", M)
show("Repulsive force per bond f", f, "eV/nm", 2)
show("Cation stiffness", K_cation, "eV/nm^2", 0)
show("Oxygen stiffness", K_oxygen, "eV/nm^2", 0)
for name, w in zip(("first", "second"), weights):
    print(f"Bond weights, {name} shell:",
          " ".join(f"{x:.3f}" for x in sorted(w)))
    show(f"Sum of weights, {name} shell", w.sum())
show("Slope factor, unrelaxed host", slope_factor(0))
show("Slope factor, linear formula", linear_gain - 1)
show("Slope factor, explicit geometry", slope_factor(1))
show("u + 4s/sqrt(3)", u_host + 4*s_host/np.sqrt(3), "nm")
show("Relaxation fraction, slope reversal", slope_threshold)
show("Relaxation fraction, E1=E2 at example delta", energy_threshold)
show("First derivative of E1-E2", B, "eV/nm", 2)
show("Second derivative of E1-E2", C, "eV/nm^2", 0)
show("Crossover oversize, second-order estimate", estimate, "nm", 5)
show("Crossover oversize, full minimization", crossover, "nm", 5)
show("Crossover oversize, converted", crossover*10, "angstrom")
show("Size part of binding, first shell", size1, "eV")
show("Size part of binding, second shell", size2, "eV")
show("Total binding, first shell", attraction(r0)+size1, "eV")
show("Total binding, second shell", attraction(r2)+size2, "eV")
show("E1-E2 at example delta, unrelaxed host", unrelaxed, "eV")
for size in (-0.004, 0.0, 0.004, 0.008, 0.012):
    show(f"E1-E2 at delta = {size:.3f} nm", preference(size), "eV")
show("E1-E2, dopant outward shift times 0.75",
     preference(delta_example, u=0.75*u_host), "eV")
show("E1-E2, oxygen shift times 0.8",
     preference(delta_example, s=0.8*s_host), "eV")
show("E1-E2, stiffness times 0.7",
     preference(delta_example, softness=0.7), "eV")
show("E1-E2, permittivity 20",
     preference(delta_example, eps=20.0), "eV")
show("Thermal energy kT", kT, "eV")
show("Site-entropy term kT ln 3", kT*np.log(3), "eV")
show("Second/first shell population", 3*np.exp(relaxed/kT), "", 1)
show("Same ratio for a host-sized dopant", 3*np.exp(gap/kT))
print("no test failed")
```

Printed output:

```
Cell edge a: 0.541 nm
Repulsion range rho: 0.035 nm
Static relative permittivity: 25.0
Outward cation shift u: 0.020 nm
Inward oxygen shift s: 0.030 nm
Example oversize delta: 0.008 nm
Temperature: 873 K
First-shell distance r0: 0.2343 nm
Second-shell distance: 0.4486 nm
Attraction, first shell: -0.4917 eV
Attraction, second shell: -0.2568 eV
Electrostatic E1-E2: -0.2349 eV
Lattice-sum constant M: 20.1551
Repulsive force per bond f: 66.11 eV/nm
Cation stiffness: 3532 eV/nm^2
Oxygen stiffness: 1766 eV/nm^2
Bond weights, first shell: 1.183 1.183 1.183 1.204 1.204 1.204 1.771
Sum of weights, first shell: 8.9315
Bond weights, second shell: 0.589 1.000 1.000 1.000 1.000 1.000 1.000 1.000
Sum of weights, second shell: 7.5893
Slope factor, unrelaxed host: -1.0000
Slope factor, linear formula: 1.5509
Slope factor, explicit geometry: 1.3423
u + 4s/sqrt(3): 0.0893 nm
Relaxation fraction, slope reversal: 0.4029
Relaxation fraction, E1=E2 at example delta: 0.6816
First derivative of E1-E2: 88.73 eV/nm
Second derivative of E1-E2: -6766 eV/nm^2
Crossover oversize, second-order estimate: 0.00299 nm
Crossover oversize, full minimization: 0.00293 nm
Crossover oversize, converted: 0.0293 angstrom
Size part of binding, first shell: 0.3489 eV
Size part of binding, second shell: -0.2068 eV
Total binding, first shell: -0.1429 eV
Total binding, second shell: -0.4636 eV
E1-E2 at example delta, unrelaxed host: -0.7889 eV
E1-E2 at delta = -0.004 nm: -0.6644 eV
E1-E2 at delta = 0.000 nm: -0.2349 eV
E1-E2 at delta = 0.004 nm: 0.0754 eV
E1-E2 at delta = 0.008 nm: 0.3208 eV
E1-E2 at delta = 0.012 nm: 0.5217 eV
E1-E2, dopant outward shift times 0.75: 0.2848 eV
E1-E2, oxygen shift times 0.8: 0.1615 eV
E1-E2, stiffness times 0.7: 0.2599 eV
E1-E2, permittivity 20: 0.2620 eV
Thermal energy kT: 0.0752 eV
Site-entropy term kT ln 3: 0.0826 eV
Second/first shell population: 213.2
Same ratio for a host-sized dopant: 0.1321
no test failed
```
